Taylor-Aris broadening of a precursor pulse in laminar tube flow

**1. The situation**

A valve opens for 50 ms and sends a short slug of precursor vapour into a carrier gas, which takes it down a narrow line to a reactor. The slug leaves the line longer and weaker than it entered. In the example worked below, diffusion along the tube accounts for little of this. In laminar flow the gas on the axis moves at twice the mean speed while the gas at the wall stands still, so the velocity profile stretches the slug. Diffusion across the tube works against the stretching, because it moves each molecule from fast streamlines to slow ones and back. The question is how these two processes combine into one axial spreading coefficient, and when such a coefficient exists.

**2. Model and conventions**

The tube is straight, with radius a. The gas flows steadily with mean speed U, and its fully developed profile is

u(r) = 2U(1 − r²/a²).

The precursor is dilute, its diffusivity D is constant, and at first the wall neither adsorbs nor consumes it. The concentration c(r,x,t) is axisymmetric. Angle brackets denote the average over the cross-section,

⟨f⟩ = (2/a²) ∫₀ᵃ f r dr, so that ⟨r²⟩ = a²/2 and ⟨r⁴⟩ = a⁴/3.

The first of these confirms ⟨u⟩ = U. In the frame x′ = x − Ut the gas has the relative velocity

w(r) = u − U = U(1 − 2r²/a²), ⟨w⟩ = 0.

The transport equation is

∂c/∂t + w ∂c/∂x′ = D∇ᵣ²c + D ∂²c/∂x′², with ∂c/∂r = 0 at r = a,

where ∇ᵣ²f = (1/r)(r f′)′ and a prime on a function of r means d/dr. At t = 0 a thin layer of precursor is released at x′ = 0, uniformly over the cross-section.

**3. Equations for the axial moments**

Define mₙ(r,t) = ∫ x′ⁿ c dx′, with the amount scaled so that ⟨m₀⟩ = 1. Multiply the transport equation by x′ⁿ and integrate over x′. The pulse is localized, so boundary terms vanish. One integration by parts turns −w∂c/∂x′ into +n w mₙ₋₁, and two turn the axial diffusion term into n(n−1)D mₙ₋₂:

∂mₙ/∂t = D∇ᵣ²mₙ + n w mₙ₋₁ + n(n−1)D mₙ₋₂.

The average of the radial term is ⟨∇ᵣ²mₙ⟩ = (2/a)mₙ′(a) = 0.

For n = 0 the uniform release stays uniform, m₀ = 1. For n = 1 the average gives d⟨m₁⟩/dt = ⟨w⟩ = 0, so the centre of the pulse moves at the mean speed U. For n = 2 the variance σ² = ⟨m₂⟩ obeys

dσ²/dt = 2D + 2⟨w m₁⟩.

Since m₀ = 1, m₁(r,t) is the mean displacement, relative to the pulse centre, of the molecules now at radius r. The extra spreading is the correlation between this displacement and the present velocity.

**4. The long-time coefficient**

The first moment obeys ∂m₁/∂t = D∇ᵣ²m₁ + w and starts from zero. After radial diffusion has acted it becomes steady. Write the steady solution as m₁ = −g, so that

D∇ᵣ²g = w, g′(a) = 0, ⟨g⟩ = 0.

Multiply by r and integrate from the axis:

D r g′ = U ∫₀ʳ (s − 2s³/a²) ds = U[r²/2 − r⁴/(2a²)],

g′ = (U/2D)(r − r³/a²).

This vanishes at the wall, as required. A second integration gives r²/4 − r⁴/(8a²) plus a constant. The average of the first two terms is a²/8 − a²/24 = a²/12, and ⟨g⟩ = 0 requires this to be subtracted:

g = (U/D)[r²/4 − r⁴/(8a²) − a²/12].

Since m₁ = −g, molecules now on the axis lead the pulse centre by Ua²/(12D) on average. At the wall the bracket is a²/24, so molecules there lag on average by Ua²/(24D).

Define K as half the long-time growth rate of the variance. Then K = D + ⟨w m₁⟩ = D − ⟨wg⟩. Insert w = D∇ᵣ²g and integrate by parts; the boundary term vanishes because g′(a) = 0:

−⟨wg⟩ = −(2D/a²) ∫₀ᵃ g (r g′)′ dr = (2D/a²) ∫₀ᵃ r g′² dr = D⟨g′²⟩.

The remaining integral is

⟨g′²⟩ = (2/a²)(U²/4D²) ∫₀ᵃ (r³ − 2r⁵/a² + r⁷/a⁴) dr
= (U²a²/2D²)(1/4 − 1/3 + 1/8)
= U²a²/(48D²).

Therefore

K = D + U²a²/(48D) = D(1 + Pe²/48), Pe = Ua/D.

The first term is ordinary axial diffusion. The second comes from the velocity differences and is inversely proportional to D. To see why, note that ⟨w²⟩ = U²/3, so

U²a²/(48D) = ⟨w²⟩ · a²/(16D).

This is the form of a random walk: a mean square velocity times the time for which a molecule keeps its velocity. Faster radial diffusion shortens that time.

At fixed U and a the two terms compete as D varies. Setting dK/dD = 1 − U²a²/(48D²) to zero gives the least dispersion at D = Ua/√48, where both terms are equal and K = 2D.

**5. Before the coefficient is established**

To follow the transient, expand in the radial modes

φₙ = J₀(βₙr/a)/J₀(βₙ), J₁(βₙ) = 0, βₙ > 0.

They satisfy ∇ᵣ²φₙ = −(βₙ²/a²)φₙ, φₙ′(a) = 0, φₙ(a) = 1, ⟨φₙ⟩ = 0 and ⟨φₙ²⟩ = 1. The coefficients wₙ = ⟨wφₙ⟩ follow from Green's identity,

⟨w∇ᵣ²φₙ⟩ − ⟨φₙ∇ᵣ²w⟩ = (2/a)[wφₙ′ − φₙw′] at r = a.

Here ∇ᵣ²w = −8U/a² is constant, so its term vanishes with ⟨φₙ⟩. With w′(a) = −4U/a this leaves

−(βₙ²/a²)wₙ = 8U/a², hence wₙ = −8U/βₙ².

Let θₙ = a²/(βₙ²D). Each coefficient bₙ of m₁ obeys dbₙ/dt = −bₙ/θₙ + wₙ, so bₙ = wₙθₙ(1 − e^(−t/θₙ)). Then ⟨w m₁⟩ = Σ wₙbₙ, and integrating dσ²/dt gives

σ² = 2Dt + 128(U²a²/D) Σ βₙ⁻⁶ [t − θₙ(1 − e^(−t/θₙ))].

**Early limit.** For t ≪ θ₁ ≈ 0.07 a²/D radial diffusion has hardly acted, and m₁ ≈ wt. (At t = 0.01 a²/D the shear part of the variance is already about 6% below the limit that follows, and at t = 0.1 a²/D about 40% below.) Then 2⟨w m₁⟩ = 2U²t/3, and

σ² − 2Dt → U²t²/3.

The width from shear grows in proportion to time, as for molecules that stay on their streamlines. No constant K describes this stage.

**Late limit.** For t ≫ θ₁ the exponentials vanish. The terms linear in t add up to 2Kt. The constant left over is −2Σwₙ²θₙ² = −2⟨g²⟩, because g = −Σwₙθₙφₙ. With y = r²/a², which is uniformly distributed between 0 and 1 over the cross-section,

⟨g²⟩ = (U²a⁴/D²)[⟨(y/4 − y²/8)²⟩ − 1/144]
= (U²a⁴/D²)(1/48 − 1/64 + 1/320 − 1/144)
= U²a⁴/(720D²).

Thus

σ² → 2Kt − U²a⁴/(360D²).

The pulse keeps a small, fixed deficit in variance from the time before the full correlation had built up.

**6. Shape of the pulse**

The third moment measures asymmetry. Its equation gives d⟨m₃⟩/dt = 3⟨w m₂⟩, since ⟨m₁⟩ = 0. At late times m₂ is σ²(t) plus a steady function of r. The uniform part drops out because ⟨w⟩ = 0, so ⟨m₃⟩ grows in proportion to t. The skewness ⟨m₃⟩/σ³ therefore falls as t/t^(3/2) = t^(−1/2).

The same reasoning covers the whole shape. After radial relaxation, each long-wave component e^(ikx′) follows a single exponential in time, whose exponent is −Kk²t plus terms of order k³t. The pulse is made of components with k of order (Kt)^(−1/2), for which the extra terms are of order t^(−1/2). The area-averaged profile thus approaches a Gaussian of variance 2Kt.

A slug of initial length ℓ is a row of thin layers. Its own variance ℓ²/12 adds to σ². Integrating the Gaussian over the slug gives the concentration at its centre, relative to the initial value:

C/C₀ = erf[ℓ/(2√2 σₓ)],

where σₓ = √(2Kt) is the width of a single thin layer, without the term ℓ²/12.

**7. A trimethylgallium pulse in nitrogen**

Take a line of the kind that feeds a GaN reactor: a = 0.2 cm, L = 100 cm, 100 Torr and 300 K. It carries 100 sccm (standard cm³ per minute, at 273.15 K and 1 atm) of nitrogen with a precursor mole fraction of 0.01. A rough diffusivity at 1 atm is 0.09 cm²/s. For an ideal gas D varies as 1/p, so

D = 0.09 × 760/100 = 0.684 cm²/s,

U = (100/60)(760/100)(300/273.15)/(π × 0.2²) = 110.7 cm/s.

Hence

Pe = 110.7 × 0.2/0.684 = 32.4, Pe²/48 = 21.8,

K = 0.684 × (1 + 21.83) = 15.6 cm²/s = 1.56 × 10⁻³ m²/s.

A direct numerical solution of the transport equation for the same D, U and a gives the same K to the five printed figures. The coefficient K is about 23 times the molecular diffusivity D.

The transit time is L/U = 0.903 s, and the slowest radial mode relaxes in θ₁ = 0.0040 s, so the long-time formula applies over nearly all of the line. For a thin initial layer,

σₓ = √(2 × 15.616 × 0.9033) = 5.31 cm.

The moment equations give 5.30 cm; the difference is the fixed deficit of section 5. Two comparisons at the same transit time show what each process does. Axial diffusion alone would give 1.11 cm. Molecules that diffused axially but never changed streamline would give 57.75 cm. Radial diffusion thus reduces the width by a factor of about eleven. On average, the molecules on the axis at any moment lead the pulse centre by just 0.54 cm, and those at the wall lag by 0.27 cm.

The valve is represented by a uniform slug of length ℓ = U × 50 ms = 5.54 cm, centred at the inlet at t = 0. Shear during the valve opening is left out. Then

σ = √(5.311² + 5.535²/12) = 5.55 cm, σₜ = σ/U = 50.1 ms.

The slug alone would have σₜ = 14.4 ms, so the line sets most of the duration seen by the reactor. The peak falls to erf[5.535/(2√2 × 5.311)] = 0.398 of its initial value.

The full numerical solution gives an outlet signal with σₜ = 50.1 ms and a peak of 0.398 in the axial profile. That profile departs from the predicted one by at most 1.3% of the peak. For a thin initial layer the skewness at the outlet is 0.058, with the longer tail downstream, and it falls to 0.029 after four transit times, as the t^(−1/2) law requires.

The area-averaged concentration at the outlet, followed in time, has its mean at 0.9058 s, which is 2.5 ms later than L/U. A fixed detector sees the rear of the pulse after it has had more time to spread. For one-dimensional transport with constant K, the Laplace transform in time of the concentration at x = L is proportional to

exp{L[U − √(U² + 4Ks)]/(2K)}/√(U² + 4Ks).

Minus the derivative of its logarithm at s = 0 is the mean time, L/U + 2K/U². The second term is 2 × 15.616/110.7² s = 2.5 ms, which accounts for the delay. This value belongs to a release uniform over the area and a detector of area-averaged concentration. If either the injection or the detection is weighted by the local flux, the delay is about 1.3 ms; if both are, as for a valve feeding a reactor, it is below 0.1 ms. The width σₜ and the peak hardly change.

**8. What pressure and radius change**

Keep the molar flow, temperature, radius and length fixed, and change the pressure. Both U and D vary as 1/p, so K/U and DL/(Ua²) do not change. As long as the pressure drop along the line is small compared with the pressure, the spatial width of an initially thin pulse at the outlet is then independent of pressure, while its duration σₓ/U is proportional to p. The drop grows as the pressure is lowered, so this rule fails at low enough pressure. At 50 Torr the computed width is again 5.30 cm and the duration is half that at 100 Torr. A slug defined by a fixed valve time is different, since its initial length Ut changes with pressure.

Now keep the volume flow Q = πa²U, the pressure, the temperature and the length fixed, and change the radius. When Pe²/48 ≫ 1 and the long-time condition holds,

σₓ² ≈ 2(L/U) × U²a²/(48D) = LQ/(24πD).

The radius has dropped out. The duration σₓ/U still varies as a², because U does so inversely. Under these conditions a narrower line gives a shorter pulse in time, at the cost of a larger pressure drop. The drop varies as a⁻⁴ at fixed volume flow. Once it is comparable with the pressure, U and D change along the line and the a² rule no longer holds. The rule also covers only the dispersion of a thin pulse at an inert wall. For the 50 ms valve slug, halving the radius to 0.1 cm lowers σₜ from 50 to about 19 ms, a factor 0.37 rather than 0.25, and σₜ cannot fall below the 14.4 ms of the slug itself. Wall storage (section 9) grows as 1/a and weakens the rule further.

**9. A wall that stores precursor**

Suppose the wall holds an amount Γ = Hc(a) per unit area, in instant and reversible equilibrium with the gas beside it. The ratio of adsorbed to gas-phase amount is κ = 2πaH/(πa²) = 2H/a. Use a frame moving at a speed V still to be found. The wall balance ∂Γ/∂t − V∂Γ/∂x′ = −D∂c/∂r has the moments

H ∂mₙ(a)/∂t + nVH mₙ₋₁(a) = −D mₙ′(a).

Add 2/a times this to the averaged gas equation, with u − V in place of w. The fluxes between gas and wall cancel, and the total moment Tₙ = ⟨mₙ⟩ + κmₙ(a) obeys

dTₙ/dt = n⟨(u − V)mₙ₋₁⟩ − nκV mₙ₋₁(a) + n(n−1)D⟨mₙ₋₂⟩.

At late times m₀ is uniform, and T₀ = 1 gives m₀ = 1/(1+κ). The centre is at rest in this frame if U − V − κV = 0, so

V = U/(1+κ).

Write the steady first moment as m₁ = −g/(1+κ); an added constant would cancel from dT₂/dt by the choice of V. The gas and wall equations for n = 1 become

D∇ᵣ²g = u − V, Dg′(a) = HV = κaV/2.

Half of dT₂/dt is

K_w = [D − ⟨(u − V)g⟩ + κV g(a)]/(1+κ).

Integration by parts gives ⟨(u − V)g⟩ = (2D/a)g(a)g′(a) − D⟨g′²⟩ = κV g(a) − D⟨g′²⟩. The wall terms cancel:

K_w = D(1 + ⟨g′²⟩)/(1+κ).

One radial integration gives

g′ = (U/D)[qr − r³/(2a²)], q = 1 − V/(2U) = (1+2κ)/[2(1+κ)],

⟨g′²⟩ = (U²a²/D²)(q²/2 − q/3 + 1/16)
= (U²a²/48D²)(1 + 6κ + 11κ²)/(1+κ)².

For κ = 0 this returns the earlier result. For small κ the shear term in K_w grows by the factor 1 + 3κ, because storage holds molecules at the wall while the gas moves on.

**10. The model beside a real line**

Trimethylgallium in nitrogen is a real feed for GaN growth, but the numbers above are those of a model. If the precursor is fed continuously rather than in pulses, the result describes the smearing of switching edges. A line with a carrier flow other than the 100 sccm used here needs its own values of U and K. The diffusivity is a rough value: if it were 20% larger, K would be 13.3 cm²/s, about 15% lower.

The assumption most open to doubt is the inert wall. With a rough monolayer density of 2 molecules per nm², a bare line could hold about as much precursor as the slug contains, so irreversible adsorption could remove the whole pulse. If instead the same monolayer were stored reversibly, in linear equilibrium with the inlet concentration, κ would be about 0.06. Then K_w is about 18 cm²/s, the arrival time L/V is about 0.96 s, and σₜ for a thin initial pulse rises from 48 to about 57 ms. These figures only illustrate the linear model. A nearly full monolayer saturates, and the dilute parts of the pulse would then be held more strongly than this κ suggests.

The other neglected effects sized here are smaller. The pressure drop is 0.3 Torr out of 100 Torr, the flow develops over about 0.8 to 0.9 cm (centreline speed within 1% of its final value; the 0.64 cm in the numerical output is a cruder decay-length estimate), and slip at the wall is about 0.1% of the mean speed. In a horizontal tube, the heavier precursor drives a transverse circulation. A scale estimate that uses the pulse width at the outlet and omits the numerical prefactor gives 0.04 of the diffusive speed D/a. For slow viscous flow in a round tube the prefactor is only 1/72 ≈ 0.014, so the circulation itself is much slower. The density gradient along the tube also drives an axial exchange flow, of similar small size at the outlet. Near the inlet, where the edges of the slug are sharper, the estimate is larger. Bends lie outside the derivation, since they add a transverse flow that the straight-tube profile does not contain. The remaining values are in the numerical output.

Computed results

```
Temperature: 300 K
Pressure: 100 Torr
Flow: 100 sccm
Tube radius a: 0.2 cm
Tube length L: 100 cm
Diffusivity at 1 atm (rough): 0.09 cm2/s
Diffusivity D in the line: 0.684 cm2/s
Mean speed U: 110.7 cm/s
Peclet number U a/D: 32.37
Pe^2/48: 21.83
K, formula: 15.616 cm2/s
K, Galerkin: 15.616 cm2/s
Transit time L/U: 0.9033 s
Radial relaxation time: 0.003983 s
D t/a^2 at outlet: 15.45
sigma_x, 2Kt formula: 5.311 cm
sigma_x, Galerkin moments: 5.3 cm
sigma_x, axial diffusion only: 1.112 cm
sigma_x, no radial diffusion: 57.75 cm
Lead of molecules on axis: 0.5395 cm
Lag of molecules at wall: 0.2698 cm
Skewness at outlet: 0.0581
Skewness after 4 transit times: 0.0291
Valve time: 50 ms
Slug length: 5.535 cm
sigma_x with slug: 5.547 cm
sigma_t of initial slug: 14.43 ms
sigma_t from dispersion alone: 47.98 ms
sigma_t with slug, formula: 50.1 ms
sigma_t with slug, Fourier: 50.07 ms
Mean arrival, Fourier: 0.9058 s
Peak/initial, formula: 0.3977
Peak/initial, Fourier: 0.3978
Largest profile error/peak: 0.013
D of least K at this U: 3.196 cm2/s
Least K at this U: 6.392 cm2/s
sigma_x at half pressure: 5.3 cm
sigma_t ratio, half/full pressure: 0.5
K if D is 20% larger: 13.26 cm2/s
Reynolds number: 36.8
Pressure drop: 0.3 Torr
Flow development length: 0.64 cm
Slip speed/mean speed: 0.001
Precursor mole fraction: 0.01
Monolayer density (rough): 2 per nm2
Bare-wall capacity/slug content: 1.12
Reversible monolayer kappa: 0.0621
K with this kappa: 18.28 cm2/s
Arrival L/V with this kappa: 0.9594 s
sigma_t with kappa, no slug: 56.82 ms
Buoyant stirring/diffusion, scale: 0.043
```
